# Classical electron density in a long undoped cylindrical gate-all-around channel: a numerical check

```python
"""
Result under test: in a long undoped cylindrical gate-all-around channel with
Boltzmann electrons only, each feeling just the mean potential, the density is
    n(r) = n0 / (1 - B r^2)^2,   B = q^2 n0 / (8 eps kT),   B R^2 < 1.
r: distance from axis, R: channel radius, n0: density on the axis,
eps: channel permittivity, x = B R^2/(1 - B R^2): dimensionless line charge.
Gate equation, vg = gate voltage less work-function offset, channel at V = 0:
    vg/vt = ln(n_max/n_i) + ln x + ln(1+x) + kappa x,
    n_max = 8 eps kT/(q^2 R^2), kappa = 8 pi eps/C_ox, vt = kT/q.
Internal units: nm, eV, V; densities in nm^-3 (1 nm^-3 = 1e21 cm^-3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros, expit

# ---------- rough typical silicon nanowire parameters ----------
R, t_ox, length = 5.0, 2.0, 200.0
eps_ch, eps_ox = 11.7, 3.9
temperature = 300.0
n_i = 1.0e10 / 1e21
m_long, m_trans = 0.92, 0.19
gap = 1.12
barrier, m_oxide = 3.1, 0.4
mobility = 300.0
v_drain = 0.05

q_over_eps0 = const.e / const.epsilon_0 * 1e9            # V nm
hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
k_ev = const.k / const.e
vt = k_ev * temperature
c_ox = 2 * np.pi * eps_ox / np.log(1 + t_ox / R)         # in units of eps0
kappa = 8 * np.pi * eps_ch / c_ox
n_max = 8 * eps_ch * vt / (q_over_eps0 * R**2)
line_unit = 8 * np.pi * eps_ch * vt / q_over_eps0        # N = line_unit * x


def closed_form_x(vg, thermal=vt, intrinsic=n_i):
    """Root x of the gate equation."""
    ceiling = 8 * eps_ch * thermal / (q_over_eps0 * R**2)

    def mismatch(lnx):
        x = np.exp(lnx)
        return (np.log(ceiling / intrinsic) + lnx + np.log1p(x)
                + kappa * x - vg / thermal)
    return np.exp(brentq(mismatch, -80, 10, xtol=1e-13))


def closed_form_density(r, x):
    beta = x / (1 + x)
    return n_max * beta / (1 - beta * (r / R)**2)**2


# ---------- test: direct integration of the radial equation ----------
# rho = r/L, L^2 = eps kT/(q^2 n0); u = ln(n/n0); s = rho du/drho
def radial_rhs(rho, y):
    return [y[1] / rho, rho * np.exp(y[0])]


def reached_twelve(rho, y):
    return y[0] - 12.0


reached_twelve.terminal = True
rho_start = 1e-4
path = solve_ivp(radial_rhs, (rho_start, 4.0),
                 [rho_start**2 / 4, rho_start**2 / 2], method="DOP853",
                 rtol=1e-11, atol=1e-14, events=reached_twelve,
                 t_eval=np.linspace(0.1, 2.6, 26))
rho, u, s = path.t, path.y[0], path.y[1]
ode_error = np.max(np.abs(np.exp(u) * (1 - rho**2 / 8)**2 - 1))
assert len(rho) == 26 and ode_error < 1e-6
first_integral = (s + 2)**2 / 2 - rho**2 * np.exp(u)
assert np.max(np.abs(first_integral - 2)) < 1e-6
assert np.max(np.abs(s / (s + 4) - rho**2 / 8)) < 1e-7
rho_twelve = path.t_events[0][0]
assert abs(rho_twelve - np.sqrt(8 * (1 - np.exp(-6)))) < 1e-6

# ---------- Poisson solver by Green function, gate attached ----------
nodes, weights = np.polynomial.legendre.leggauss(120)
r = R * (nodes + 1) / 2
area = 2 * np.pi * r * weights * R / 2
log_part = np.log(R / np.maximum.outer(r, r)) / (2 * np.pi * eps_ch)
green = q_over_eps0 * (1 / c_ox + log_part) * area[None, :]


def solve_gate(vg, law, start=None):
    """Newton solution of psi = vg - green n(psi); law gives n, dn/dpsi."""
    if start is None:
        start = np.full(r.size, min(vg, vt * np.log(n_max / n_i) + 3 * vt))
    psi = start.copy()
    for _ in range(200):
        n, slope = law(psi)
        step = np.linalg.solve(np.eye(r.size) + green * slope[None, :],
                               psi - vg + green @ n)
        psi = psi - step
        if np.max(np.abs(step)) < 1e-10:
            return psi, law(psi)[0]
    raise RuntimeError("Poisson solver did not converge")


def boltzmann(psi):
    n = n_i * np.exp(psi / vt)
    return n, n / vt


# ---------- Fermi-Dirac statistics ----------
y_grid = np.arange(0, 9, 0.05)
y_weight = np.full(y_grid.size, 0.05)
y_weight[0] /= 2


def fermi(eta, half):
    """Normalised Fermi integral of order +1/2 (half=1) or -1/2 (half=-1)."""
    occupied = expit(np.asarray(eta)[:, None] - y_grid**2)
    if half == 1:
        return 4 / np.sqrt(np.pi) * occupied @ (y_weight * y_grid**2)
    return 2 / np.sqrt(np.pi) * occupied @ y_weight


m_dos = (m_long * m_trans**2)**(1 / 3)
n_c = 12 * (m_dos * vt / (4 * np.pi * hb2))**1.5


def fermi_dirac(psi):
    eta = psi / vt - np.log(n_c / n_i)
    return n_c * fermi(eta, 1), n_c * fermi(eta, -1) / vt


# ---------- effective-mass quantum density, hard wall at R ----------
def make_basis(cut):
    """Bessel disk functions with k R < cut and matrix of d2/dx2 - d2/dy2."""
    labels = [(m, z) for ma in range(int(cut) + 1)
              for z in jn_zeros(ma, 10) if z < cut
              for m in ([0] if ma == 0 else [ma, -ma])]
    m = np.array([a for a, _ in labels])
    z = np.array([b for _, b in labels])
    k = z / R
    norm = np.sqrt(np.pi) * R * np.abs(jv(m + 1, z))
    kr = k[:, None] * r[None, :]
    phi = jv(m[:, None], kr) / norm[:, None]
    up = jv(m[:, None] + 2, kr) * (k**2 / norm)[:, None]
    down = jv(m[:, None] - 2, kr) * (k**2 / norm)[:, None]
    dm = m[:, None] - m[None, :]
    aniso = 0.5 * ((dm == 2) * ((phi * area) @ up.T)
                   + (dm == -2) * ((phi * area) @ down.T))
    overlap = (dm == 0) * ((phi * area) @ phi.T)
    assert np.max(np.abs(overlap - np.eye(m.size))) < 1e-8
    assert np.max(np.abs(aniso - aniso.T)) < 1e-7 * np.max(np.abs(aniso))
    return k, phi, aniso, dm == 0


def quantum_density(psi, basis, hbar2_scale=1.0):
    """Angle-averaged density from six valleys, wire axis along [100]."""
    k, phi, aniso, same_m = basis
    hb = hb2 * hbar2_scale
    band_states = 12 * (m_dos * vt / (4 * np.pi * hb))**1.5
    energy_edge = vt * np.log(band_states / n_i) - psi
    potential = same_m * ((phi * (area * energy_edge)) @ phi.T)
    density = np.zeros(r.size)
    for valleys, mx, my, m_axis in ((2, m_trans, m_trans, m_long),
                                    (4, m_long, m_trans, m_trans)):
        mean, diff = (1 / mx + 1 / my) / 2, (1 / mx - 1 / my) / 2
        ham = hb * (mean * np.diag(k**2) - diff * aniso) + potential
        level, vec = np.linalg.eigh((ham + ham.T) / 2)
        filling = (valleys / np.pi * np.sqrt(m_axis * vt / hb)
                   * np.sqrt(np.pi) * fermi(-level / vt, -1))
        rho_matrix = same_m * ((vec * filling) @ vec.T)
        density += np.sum((rho_matrix @ phi) * phi, axis=0)
    return density


def solve_quantum(vg, basis):
    psi = solve_gate(vg, fermi_dirac)[0]
    for _ in range(100):
        n_ref, old = quantum_density(psi, basis), psi

        def predictor(p):
            n = n_ref * np.exp((p - old) / vt)
            return n, n / vt
        psi, n = solve_gate(vg, predictor, old)
        if np.max(np.abs(psi - old)) < 1e-6:
            return psi, n
    raise RuntimeError("Schroedinger-Poisson loop did not converge")


basis = make_basis(24.0)
# Small hbar, flat low potential: the centre must recover the classical value
flat = np.full(r.size, 0.2)
classical_limit = quantum_density(flat, basis, 0.25)[0] / boltzmann(flat)[0][0]
assert abs(classical_limit - 1) < 0.01

# ---------- compare closed form with solver; size neglected effects ----------
rows = []
for vg in (0.40, 0.65, 0.80):
    x = closed_form_x(vg)
    psi, n = solve_gate(vg, boltzmann)
    assert np.max(np.abs(n / closed_form_density(r, x) - 1)) < 3e-3
    line = line_unit * x
    assert abs(area @ n / line - 1) < 3e-3
    integral = quad(lambda a: 2 * np.pi * a * closed_form_density(a, x), 0, R)[0]
    assert abs(integral / line - 1) < 1e-8
    n_fd = solve_gate(vg, fermi_dirac)[1]
    n_q = solve_quantum(vg, basis)[1]
    rows.append((vg, x, line, area @ n_fd / line, area @ n_q / line, n_q))
assert abs(rows[0][3] - 1) < 3e-3          # degeneracy absent at low density
assert all(row[4] < 1 for row in rows)     # confinement lowers the charge
coarse = area @ solve_quantum(0.65, make_basis(18.0))[1]
assert abs(coarse / (rows[1][4] * rows[1][2]) - 1) < 0.01


def solver_line(vg):
    return area @ solve_gate(vg, boltzmann)[1]


# Limits: exponential rise at low gate voltage, oxide capacitance at high
low_slope = np.log(solver_line(0.25) / solver_line(0.20)) / (0.05 / vt)
assert abs(low_slope - 1) < 1e-3
high_slope = (solver_line(1.55) - solver_line(1.45)) / 0.1 * q_over_eps0 / c_ox
x_high = closed_form_x(1.5)
assert abs(high_slope / (kappa / (kappa + 1/x_high + 1/(1+x_high))) - 1) < 5e-3
assert 0.9 < high_slope < 1

# ---------- main case ----------
vg, x, line, ratio_fd, ratio_q, n_q = rows[1]
beta = x / (1 + x)
n0 = closed_form_density(0.0, x)
B = q_over_eps0 * n0 / (8 * eps_ch * vt)
assert abs(B * R**2 - beta) < 1e-12
n_wall = closed_form_density(R, x)
psi_axis, psi_wall = vt * np.log(n0 / n_i), vt * np.log(n_wall / n_i)
v_oxide = q_over_eps0 * line / c_ox
assert abs(psi_wall + v_oxide - vg) < 1e-9
field_ox = q_over_eps0 * line / (2 * np.pi * eps_ox * R)
field_ch = field_ox * eps_ox / eps_ch

# End effects: slowest axial decay length of the charge-free potential
# (axial curvature in the oxide dropped; mobile charge shortens the decay)
root = brentq(lambda a: eps_ch * a * jv(1, a)
              - eps_ox / np.log(1 + t_ox / R) * jv(0, a), 1e-6, 2.4)
decay = R / root
largest = np.max(np.linalg.eigvals(green).real)
assert abs(np.sqrt(largest * eps_ch / q_over_eps0) / decay - 1) < 2e-3
axial_ratio = (v_drain / length**2) / (q_over_eps0 * n0 / eps_ch)

# Gate tunnelling: WKB transmission, attempt rate v/(2R)
action = quad(lambda a: np.sqrt(m_oxide * (barrier - v_oxide * a / t_ox) / hb2),
              0, t_ox)[0]
transmission = np.exp(-2 * action)
speed = np.sqrt(vt * const.e / (m_trans * const.m_e))
escape_time = 2 * R * 1e-9 / (speed * transmission)
transit_time = (length * 1e-7)**2 / (2 * mobility * vt)

# Operation at 400 K with the thermal growth of n_i (gap held fixed)
hot = 400.0
vt_hot = k_ev * hot
n_i_hot = n_i * (hot / temperature)**1.5 * np.exp(gap/2 * (1/vt - 1/vt_hot))
x_hot = closed_form_x(vg, vt_hot, n_i_hot)
line_hot = line_unit * vt_hot / vt * x_hot
beta_hot = x_hot / (1 + x_hot)

print(f"Radius {R:.1f} nm, oxide {t_ox:.1f} nm, length {length:.0f} nm")
print(f"Temperature {temperature:.0f} K, kT/q = {vt*1e3:.3f} mV")
print(f"Relative permittivity: channel {eps_ch}, oxide {eps_ox}")
print(f"Intrinsic density (rough) = {n_i*1e21:.2e} cm^-3")
print(f"Masses (rough): long. {m_long}, trans. {m_trans} m0")
print(f"Radial integration: max relative density error = {ode_error:.1e}")
print(f"Radius where u=12, in Debye lengths L = {rho_twelve:.5f}")
print(f"Divergence radius sqrt(8), in L = {np.sqrt(8):.5f}")
print(f"Ceiling of classical axis density = {n_max*1e21:.3e} cm^-3")
print(f"Line density unit 8 pi eps kT/q^2 = {line_unit:.4f} nm^-1")
print(f"Oxide capacitance = {c_ox*const.epsilon_0*1e12:.2f} pF/m")
print(f"kappa = 8 pi eps/C_ox = {kappa:.4f}")
print("Gate table: vg (V), x, B R^2, N (nm^-1), N_FD/N, N_quantum/N")
for row in rows:
    print(f"  {row[0]:.2f}  {row[1]:.4e}  {row[1]/(1+row[1]):.4e}"
          f"  {row[2]:.4e}  {row[3]:.4f}  {row[4]:.4f}")
print(f"MAIN CASE vg = {vg:.2f} V")
print(f"B = {B:.5f} nm^-2, 1/sqrt(B) = {1/np.sqrt(B):.3f} nm")
print(f"Debye length L on axis = {1/np.sqrt(8*B):.3f} nm")
for radius in (0.0, 2.5, 4.0, 5.0):
    print(f"Classical density at r = {radius:.1f} nm: "
          f"{closed_form_density(radius, x)*1e21:.3e} cm^-3")
print(f"Wall/axis density ratio = {n_wall/n0:.3f}")
print(f"Line density = {line*1e7:.3e} cm^-1")
print(f"Potential: axis {psi_axis:.4f} V, wall {psi_wall:.4f} V")
print(f"Band bending = {(psi_wall-psi_axis)*1e3:.2f} mV")
print(f"Oxide voltage = {v_oxide:.4f} V")
print(f"Wall field: channel {field_ch*10:.3f}, oxide {field_ox*10:.3f} MV/cm")
print("NEGLECTED EFFECTS, main case unless stated")
print(f"Band density of states N_c = {n_c*1e21:.3e} cm^-3")
print(f"Wall density / N_c = {n_wall/n_c:.3f}")
print(f"Quantum density near axis = {n_q[0]*1e21:.3e} cm^-3")
print(f"Quantum peak = {n_q.max()*1e21:.3e} cm^-3 at r = {r[n_q.argmax()]:.2f} nm")
print(f"Quantum density at r = {r[-1]:.4f} nm: {n_q[-1]*1e21:.1e} cm^-3")
print(f"Small-hbar check, quantum/classical at centre = {classical_limit:.4f}")
print(f"Subthreshold gate shift by confinement, exponential estimate = {-vt*np.log(rows[0][4])*1e3:.1f} mV")
print(f"Hole/electron ratio on axis = {np.exp(-2*psi_axis/vt):.1e}")
print(f"Axial decay length, charge-free channel = {decay:.3f} nm")
print(f"Charge-free end influence at mid-channel exp(-length/2decay) = {np.exp(-length/2/decay):.1e}")
print(f"Axial/radial curvature at {v_drain} V drain = {axial_ratio:.1e}")
print(f"Oxide barrier (rough) {barrier} eV, mass (rough) {m_oxide} m0")
print(f"WKB oxide transmission = {transmission:.1e}")
print(f"Escape time = {escape_time:.1e} s")
print(f"Diffusive transit time = {transit_time:.1e} s (mobility {mobility:.0f} cm2/Vs)")
print(f"At {hot:.0f} K: n_i = {n_i_hot*1e21:.2e} cm^-3 (gap {gap} eV, rough)")
print(f"At {hot:.0f} K: B R^2 = {beta_hot:.4f}, N = {line_hot:.4f} nm^-1")
print(f"High-gate slope q dN/dV / C_ox at 1.5 V = {high_slope:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Radius 5.0 nm, oxide 2.0 nm, length 200 nm
Temperature 300 K, kT/q = 25.852 mV
Relative permittivity: channel 11.7, oxide 3.9
Intrinsic density (rough) = 1.00e+10 cm^-3
Masses (rough): long. 0.92, trans. 0.19 m0
Radial integration: max relative density error = 1.9e-11
Radius where u=12, in Debye lengths L = 2.82492
Divergence radius sqrt(8), in L = 2.82843
Ceiling of classical axis density = 5.349e+18 cm^-3
Line density unit 8 pi eps kT/q^2 = 0.4201 nm^-1
Oxide capacitance = 644.83 pF/m
kappa = 8 pi eps/C_ox = 4.0377
Gate table: vg (V), x, B R^2, N (nm^-1), N_FD/N, N_quantum/N
  0.40  9.3538e-03  9.2672e-03  3.9296e-03  0.9994  0.3258
  0.65  1.0572e+00  5.1390e-01  4.4413e-01  0.9841  0.6490
  0.80  2.2028e+00  6.8777e-01  9.2540e-01  0.9766  0.7016
MAIN CASE vg = 0.65 V
B = 0.02056 nm^-2, 1/sqrt(B) = 6.975 nm
Debye length L on axis = 2.466 nm
Classical density at r = 0.0 nm: 2.749e+18 cm^-3
Classical density at r = 2.5 nm: 3.619e+18 cm^-3
Classical density at r = 4.0 nm: 6.103e+18 cm^-3
Classical density at r = 5.0 nm: 1.163e+19 cm^-3
Wall/axis density ratio = 4.232
Line density = 4.441e+06 cm^-1
Potential: axis 0.5024 V, wall 0.5396 V
Band bending = 37.30 mV
Oxide voltage = 0.1104 V
Wall field: channel 0.219, oxide 0.656 MV/cm
NEGLECTED EFFECTS, main case unless stated
Band density of states N_c = 2.744e+19 cm^-3
Wall density / N_c = 0.424
Quantum density near axis = 6.798e+18 cm^-3
Quantum peak = 6.875e+18 cm^-3 at r = 1.28 nm
Quantum density at r = 4.9995 nm: 5.4e+11 cm^-3
Small-hbar check, quantum/classical at centre = 0.9999
Subthreshold gate shift by confinement, exponential estimate = 29.0 mV
Hole/electron ratio on axis = 1.3e-17
Axial decay length, charge-free channel = 3.996 nm
Charge-free end influence at mid-channel exp(-length/2decay) = 1.4e-11
Axial/radial curvature at 0.05 V drain = 2.9e-04
Oxide barrier (rough) 3.1 eV, mass (rough) 0.4 m0
WKB oxide transmission = 1.5e-10
Escape time = 4.3e-04 s
Diffusive transit time = 2.6e-11 s (mobility 300 cm2/Vs)
At 400 K: n_i = 3.46e+12 cm^-3 (gap 1.12 eV, rough)
At 400 K: B R^2 = 0.4809, N = 0.5188 nm^-1
High-gate slope q dN/dV / C_ox at 1.5 V = 0.9466
ALL CHECKS PASSED
```
